# Quartic oscillator: the T^(1/4) frequency law, its corrections and heat exchange: test program

```python
"""
Result under test: a classical particle in V(x) = g x^4 / 4 has the Gaussian
self-consistent stiffness W = m Omega^2 = sqrt(3 g kT), so Omega ~ T^(1/4) and
doubling T raises Omega by 2^(1/4) - 1 relative to a fixed harmonic neighbour.
Also tested: the true frequency spread, the displacement spectrum S(omega), and
the weak-coupling heat current J = kappa^2 S(omega0) (1 - T_h/T) / (2 M).
Symbols: m, M masses of quartic particle and neighbour; g quartic coefficient;
kappa bilinear coupling (-kappa x y); T, T_h their temperatures; omega0 the
neighbour's frequency. Reduced tests use m = M = g = kT = 1 as base units.
The example uses eV and angstrom with hbar = 1, so a mass is 1/(hbar^2/m).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import ellipk, ellipj, gamma

nodes, node_weights = np.polynomial.hermite_e.hermegauss(12)
node_weights = node_weights / node_weights.sum()


def minimise_bound(potential, kT, guess):
    """Stiffness minimising the Gibbs-Bogoliubov bound, by quadrature."""
    def bound(log_w):
        sigma = np.sqrt(kT / np.exp(log_w))
        return 0.5 * log_w + node_weights @ potential(sigma * nodes) / kT
    centre = np.log(guess)
    result = minimize_scalar(bound, bounds=(centre - 2.5, centre + 3.1),
                             method="bounded", options={"xatol": 1e-10})
    return np.exp(result.x)


# Constants of the exact quartic motion
K_half = ellipk(0.5)
nu = np.pi / (2 * K_half)                 # omega = nu * A * sqrt(g/m)
nome = np.exp(-np.pi)
f1 = 2 * np.pi / (np.sqrt(0.5) * K_half) * np.sqrt(nome) / (1 + nome)
peak_factor = np.sqrt(2) * nu
mean_factor = peak_factor / gamma(0.75)
spread = np.sqrt(gamma(1.25) * gamma(0.75) - 1)
gauss_factor = 3 ** 0.25


def spectrum_formula(omega, kT, g=1.0, m=1.0):
    omega_peak = peak_factor * (g * kT) ** 0.25 / np.sqrt(m)
    u4 = (omega / omega_peak) ** 4
    return (4 * np.pi * f1 ** 2 * np.sqrt(kT / g) * u4 * np.exp(-u4)
            / (gamma(0.75) * omega_peak))


# Gaussian stiffness: numerical minimum against the closed form
for kT in (1.0, 2.0):
    w_num = minimise_bound(lambda x: x ** 4 / 4, kT, 1.0)
    assert abs(w_num / np.sqrt(3 * kT) - 1) < 1e-5

# Bound lies above the exact configurational free energy (kT = 1)
Z_exact = quad(lambda x: np.exp(-x ** 4 / 4), -8, 8)[0]
var_exact = quad(lambda x: x * x * np.exp(-x ** 4 / 4), -8, 8)[0] / Z_exact
fourth_exact = quad(lambda x: x ** 4 * np.exp(-x ** 4 / 4), -8, 8)[0] / Z_exact
w_one = minimise_bound(lambda x: x ** 4 / 4, 1.0, 1.0)
F_trial = (-0.5 * np.log(2 * np.pi / w_one) - 0.5
           + node_weights @ ((nodes / np.sqrt(w_one)) ** 4 / 4))
bound_gap = F_trial + np.log(Z_exact)
assert bound_gap > 0
assert abs(fourth_exact - 1) < 1e-7       # virial relation g<x^4> = kT
assert abs(var_exact - 2 * gamma(0.75) / gamma(0.25)) < 1e-7

# Period from its defining integral, for amplitude 1
period = 4 * np.sqrt(2) * quad(lambda a: 1 / np.sqrt(1 + np.sin(a) ** 2),
                               0, np.pi / 2)[0]
assert abs(2 * np.pi / period / nu - 1) < 1e-9

# Mean and spread of the frequency from a phase-space average
xg = np.linspace(-3.3, 3.3, 801)[:, None]
pg = np.linspace(-7, 7, 801)[None, :]
energy = pg ** 2 / 2 + xg ** 4 / 4
boltz = np.exp(-energy)
freq = (2 * np.pi / period) * (4 * energy) ** 0.25
mean_num = (boltz * freq).sum() / boltz.sum()
square_num = (boltz * freq ** 2).sum() / boltz.sum()
assert abs(mean_num / mean_factor - 1) < 2e-3
assert abs(np.sqrt(square_num / mean_num ** 2 - 1) / spread - 1) < 5e-3


def thermal_orbits(kT):
    """Amplitudes, phases and normalised weights; dx dp = A^2 dA dphase."""
    amp = np.linspace(0, 3.2 * kT ** 0.25, 121)[1:, None]
    phase = (np.arange(32) * 4 * K_half / 32)[None, :]
    weight = amp ** 2 * np.exp(-amp ** 4 / (4 * kT)) * np.ones_like(phase)
    return amp, phase, weight / weight.sum()


def spectrum_from_orbits(omegas, kT):
    """Cosine transform of the thermally averaged <x(0) x(t)>."""
    amp, phase, weight = thermal_orbits(kT)
    start = amp * ellipj(phase, 0.5)[1]
    times = np.arange(0, 20.01, 0.05)
    corr = np.array([np.sum(weight * start * amp
                            * ellipj(phase + amp * t, 0.5)[1]) for t in times])
    corr[0] *= 0.5
    corr[-1] *= 0.5
    return 2 * 0.05 * np.cos(np.outer(omegas, times)) @ corr


# Spectrum and its peak at two temperatures
omega_grid = np.arange(0.8, 2.0, 0.002)
peaks = []
for kT in (1.0, 2.0):
    s_num = spectrum_from_orbits(omega_grid, kT)
    s_form = spectrum_formula(omega_grid, kT)
    assert np.max(np.abs(s_num - s_form)) < 2e-3 * s_form.max()
    peaks.append(omega_grid[np.argmax(s_num)])
assert abs(peaks[0] / peak_factor - 1) < 5e-3
assert abs(peaks[1] / peaks[0] / 2 ** 0.25 - 1) < 5e-3


def current_from_dynamics(kT, omega0, kT_h, kappa=1e-4):
    """Late-time heat current / kappa^2 from the full coupled motion.
    Four sign choices reproduce the neighbour's thermal second moments."""
    amp, phase, weight = thermal_orbits(kT)
    sn, cn, dn, _ = ellipj(phase, 0.5)
    sign_y = np.array([1, 1, -1, -1.0])[:, None, None]
    sign_v = np.array([1, -1, 1, -1.0])[:, None, None]
    x = (amp * cn)[None] * np.ones_like(sign_y)
    p = (-amp ** 2 * sn * dn)[None] * np.ones_like(sign_y)
    y = sign_y * np.sqrt(kT_h) / omega0 * np.ones_like(x)
    v = sign_v * np.sqrt(kT_h) * np.ones_like(x)
    dt, steps, power = 0.02, 1000, []
    fx, fy = -x * x * x + kappa * y, -omega0 ** 2 * y + kappa * x
    for step in range(steps):
        p += 0.5 * dt * fx
        v += 0.5 * dt * fy
        x += dt * p
        y += dt * v
        fx, fy = -x * x * x + kappa * y, -omega0 ** 2 * y + kappa * x
        p += 0.5 * dt * fx
        v += 0.5 * dt * fy
        if step >= 800:
            power.append(np.sum(weight * (x * v).mean(axis=0)) / kappa)
    return np.mean(power)


# Heat current, including the zero at equal temperatures
cold_current = {}
for kT, omega0 in ((1.0, gauss_factor), (2.0, gauss_factor),
                   (2.0, gauss_factor * 2 ** 0.25)):
    full = spectrum_formula(omega0, kT) / 2
    for fraction in (0.0, 0.5, 1.0):
        j_num = current_from_dynamics(kT, omega0, fraction * kT)
        assert abs(j_num - full * (1 - fraction)) < 0.015 * full
        if fraction == 0.0:
            cold_current[(kT, omega0)] = j_num
rate_dyn = [j / key[0] for key, j in cold_current.items()]
theta = (gauss_factor / peak_factor) ** 4          # in units of T1
ratio_fixed = 2 ** -1.75 * np.exp(theta / 2)
ratio_follow = 2 ** -0.75
ratio_peak = 2 ** -1.75 * np.exp(0.5)
assert abs(rate_dyn[1] / rate_dyn[0] / ratio_fixed - 1) < 0.02
assert abs(rate_dyn[2] / rate_dyn[0] / ratio_follow - 1) < 0.02
peak_rates = [spectrum_from_orbits(np.array([peak_factor]), t)[0] / t
              for t in (1.0, 2.0)]
assert abs(peak_rates[1] / peak_rates[0] / ratio_peak - 1) < 5e-3

# Worked example: eV, angstrom, hbar = 1
hbar_eVs = const.hbar / const.e
k_eV = const.k / const.e
T1, T2 = 150.0, 300.0
kT1, kT2 = k_eV * T1, k_eV * T2
g = 5.0
mass_u, neighbour_u, kappa = 137.3, 72.6, 0.01


def inverse_mass(mass_in_u):
    """hbar^2/m in eV angstrom^2."""
    return const.hbar ** 2 / (mass_in_u * const.atomic_mass) / const.e * 1e20


b = inverse_mass(mass_u)
W1, W2 = np.sqrt(3 * g * kT1), np.sqrt(3 * g * kT2)
e1, e2 = np.sqrt(b * W1), np.sqrt(b * W2)
detuning = e2 / e1 - 1
for kT, W in ((kT1, W1), (kT2, W2)):
    assert abs(minimise_bound(lambda x: g * x ** 4 / 4, kT, 0.5) / W - 1) < 1e-5
sigma1, sigma2 = np.sqrt(kT1 / W1), np.sqrt(kT2 / W2)
rms1 = np.sqrt(var_exact * np.sqrt(kT1 / g))
unit1 = np.sqrt(b) * (g * kT1) ** 0.25
rates = [kappa ** 2 * spectrum_formula(e1, kT, g, 1 / b)
         * inverse_mass(neighbour_u) / (2 * kT) / hbar_eVs for kT in (kT1, kT2)]
assert abs(rates[1] / rates[0] / ratio_fixed - 1) < 1e-9

# Residual quadratic term and sextic wall
k2, h6 = 0.1, 5.0


def detuning_for(potential):
    return np.sqrt(minimise_bound(potential, kT2, 0.5)
                   / minimise_bound(potential, kT1, 0.5)) - 1


def quadratic_root(k, kT):
    return (k + np.sqrt(k * k + 12 * g * kT)) / 2


det_k2 = np.sqrt(quadratic_root(k2, kT2) / quadratic_root(k2, kT1)) - 1
det_kappa = np.sqrt(quadratic_root(kappa, kT2)
                    / quadratic_root(kappa, kT1)) - 1
assert abs(det_k2 - detuning_for(
    lambda x: k2 * x ** 2 / 2 + g * x ** 4 / 4)) < 1e-5
det_h6 = detuning_for(lambda x: g * x ** 4 / 4 + h6 * x ** 6 / 6)
assert det_k2 < detuning < det_h6

# Isotropic motion in three dimensions, V = g r^4 / 4
r2 = (nodes[:, None, None] ** 2 + nodes[None, :, None] ** 2
      + nodes[None, None, :] ** 2)
w3 = (node_weights[:, None, None] * node_weights[None, :, None]
      * node_weights[None, None, :])


def stiffness_3d(kT):
    def bound(log_w):
        s2 = kT / np.exp(log_w)
        return 1.5 * log_w + np.sum(w3 * g * (s2 * r2) ** 2 / 4) / kT
    return np.exp(minimize_scalar(bound, bounds=(-4, 3), method="bounded",
                                  options={"xatol": 1e-10}).x)


for kT in (kT1, kT2):
    assert abs(stiffness_3d(kT) / np.sqrt(5 * g * kT) - 1) < 1e-5
factor_3d = np.sqrt(stiffness_3d(kT1) / W1)

# Quantum size: Gaussian closure and exact diagonalization


def quantum_energy(kT):
    def mismatch(e):
        variance = b / (2 * e) / np.tanh(e / (2 * kT))
        return e * e / b - 3 * g * variance
    return brentq(mismatch, 1e-4, 5e-2, xtol=1e-14)


det_quantum = quantum_energy(kT2) / quantum_energy(kT1) - 1
grid = np.linspace(-0.9, 0.9, 221)
dx = grid[1] - grid[0]
offset = np.subtract.outer(np.arange(221), np.arange(221))
safe = np.where(offset == 0, 1, offset)
kinetic = np.where(offset == 0, np.pi ** 2 / 3,
                   2.0 * (1 - 2 * (np.abs(offset) % 2)) / safe ** 2)
levels, states = np.linalg.eigh(b / (2 * dx ** 2) * kinetic
                                + np.diag(g * grid ** 4 / 4))
x2_levels = (states ** 2 * grid[:, None] ** 2).sum(axis=0)
occupation = np.exp(-(levels - levels[0]) / kT1)
var_quantum = occupation @ x2_levels / occupation.sum()
quantum_change = var_quantum / rms1 ** 2 - 1
assert abs(quantum_change) < 0.01
assert abs(det_quantum - detuning) < 0.005

# Rough host inputs for two further estimates
gruneisen, expansion, lifetime_ps = 2.0, 4e-5, 10.0
softening = gruneisen * expansion * (T2 - T1)
bath_width = hbar_eVs / (lifetime_ps * 1e-12) / e1
refresh_rate = 1e3 / lifetime_ps
assert rates[0] * 1e-9 < refresh_rate and bath_width < spread

print("INPUTS (round model values)")
print(f"temperatures T1, T2: {T1:.0f}, {T2:.0f} K")
print(f"thermal energies kT1, kT2: {kT1:.5f}, {kT2:.5f} eV")
print(f"quartic coefficient g: {g:.1f} eV/A^4")
print(f"guest mass, neighbour mass: {mass_u:.1f}, {neighbour_u:.1f} u")
print(f"hbar^2/m of guest: {b:.4e} eV A^2")
print(f"coupling kappa: {kappa:.3f} eV/A^2")
print("GAUSSIAN RESULT")
print(f"stiffness W1, W2: {W1:.4f}, {W2:.4f} eV/A^2")
print(f"hbar Omega1, Omega2: {e1:.6f}, {e2:.6f} eV")
print(f"Omega1/2pi, Omega2/2pi: {e1/hbar_eVs/2/np.pi*1e-12:.4f}, "
      f"{e2/hbar_eVs/2/np.pi*1e-12:.4f} THz")
print(f"detuning: {100*detuning:.2f} percent = {e2-e1:.6f} eV")
print(f"Gaussian rms displacement at T1, T2: {sigma1:.4f}, {sigma2:.4f} A")
print(f"exact classical rms displacement at T1: {rms1:.4f} A")
print(f"free-energy bound minus exact: {bound_gap:.4f} kT")
print("FREQUENCY PREFACTORS, unit (g kT)^(1/4)/m^(1/2)")
print(f"Gaussian: {gauss_factor:.4f}")
print(f"from exact variance: {1/np.sqrt(var_exact):.4f}")
print(f"peak of displacement spectrum: {peak_factor:.4f}")
print(f"thermal mean frequency: {mean_factor:.4f}")
print(f"nu, f1 (dimensionless): {nu:.5f}, {f1:.5f}")
print(f"relative frequency spread: {100*spread:.1f} percent")
print(f"true spectral peak at T1: {peak_factor*unit1:.6f} eV")
print(f"true mean and spread at T1: {mean_factor*unit1:.6f}, "
      f"{spread*mean_factor*unit1:.6f} eV")
print("HEAT EXCHANGE")
print(f"theta/T1: {theta:.4f}; theta: {theta*T1:.1f} K")
print(f"weak-coupling rate at T1, T2: {rates[0]*1e-9:.2f}, {rates[1]*1e-9:.2f} 1/ns")
print(f"k times rate at T1: {const.k*rates[0]:.3e} W/K")
print(f"rate ratio, fixed neighbour: {ratio_fixed:.4f}")
print(f"same ratio from coupled dynamics: {rate_dyn[1]/rate_dyn[0]:.4f}")
print(f"rate ratio, neighbour retuned: {ratio_follow:.4f}")
print(f"retuned ratio from dynamics: {rate_dyn[2]/rate_dyn[0]:.4f}")
print(f"detuning factor, Gaussian start: {ratio_fixed/ratio_follow:.4f}")
print(f"rate ratio, start at true peak: {ratio_peak:.4f}")
print(f"detuning factor, true-peak start: {ratio_peak/ratio_follow:.4f}")
print("NEGLECTED EFFECTS")
print(f"Gaussian detuning with k2 = {k2:.2f} eV/A^2: {100*det_k2:.2f} percent")
print(f"Gaussian detuning with k2 = kappa: {100*det_kappa:.2f} percent")
print(f"Gaussian detuning with sextic h = {h6:.1f} eV/A^6: {100*det_h6:.2f} percent")
print(f"3D isotropic / 1D frequency: {factor_3d:.4f}")
print(f"hbar Omega1 / kT1: {e1/kT1:.4f}")
print(f"quantum Gaussian detuning: {100*det_quantum:.2f} percent")
print(f"quantum change of exact <x^2> at T1: {100*quantum_change:.3f} percent")
print(f"rough Grueneisen parameter: {gruneisen:.1f}")
print(f"rough volume expansion: {expansion:.1e} 1/K")
print(f"neighbour softening T1 to T2: {100*softening:.1f} percent")
print(f"rough bath lifetime: {lifetime_ps:.0f} ps")
print(f"bath refresh rate: {refresh_rate:.0f} 1/ns")
print(f"bath width / Omega1 if the mode were harmonic: {100*bath_width:.1f} percent")
print("PASS")
```

Output:

```
INPUTS (round model values)
temperatures T1, T2: 150, 300 K
thermal energies kT1, kT2: 0.01293, 0.02585 eV
quartic coefficient g: 5.0 eV/A^4
guest mass, neighbour mass: 137.3, 72.6 u
hbar^2/m of guest: 3.0445e-05 eV A^2
coupling kappa: 0.010 eV/A^2
GAUSSIAN RESULT
stiffness W1, W2: 0.4403, 0.6227 eV/A^2
hbar Omega1, Omega2: 0.003661, 0.004354 eV
Omega1/2pi, Omega2/2pi: 0.8853, 1.0528 THz
detuning: 18.92 percent = 0.000693 eV
Gaussian rms displacement at T1, T2: 0.1713, 0.2038 A
exact classical rms displacement at T1: 0.1854 A
free-energy bound minus exact: 0.0472 kT
FREQUENCY PREFACTORS, unit (g kT)^(1/4)/m^(1/2)
Gaussian: 1.3161
from exact variance: 1.2163
peak of displacement spectrum: 1.1981
thermal mean frequency: 0.9777
nu, f1 (dimensionless): 0.84721, 0.95501
relative frequency spread: 33.3 percent
true spectral peak at T1: 0.003333 eV
true mean and spread at T1: 0.002720, 0.000905 eV
HEAT EXCHANGE
theta/T1: 1.4558; theta: 218.4 K
weak-coupling rate at T1, T2: 16.39, 10.09 1/ns
k times rate at T1: 2.263e-13 W/K
rate ratio, fixed neighbour: 0.6156
same ratio from coupled dynamics: 0.6155
rate ratio, neighbour retuned: 0.5946
retuned ratio from dynamics: 0.5946
detuning factor, Gaussian start: 1.0353
rate ratio, start at true peak: 0.4902
detuning factor, true-peak start: 0.8244
NEGLECTED EFFECTS
Gaussian detuning with k2 = 0.10 eV/A^2: 16.97 percent
Gaussian detuning with k2 = kappa: 18.72 percent
Gaussian detuning with sextic h = 5.0 eV/A^6: 20.27 percent
3D isotropic / 1D frequency: 1.1362
hbar Omega1 / kT1: 0.2833
quantum Gaussian detuning: 18.79 percent
quantum change of exact <x^2> at T1: 0.108 percent
rough Grueneisen parameter: 2.0
rough volume expansion: 4.0e-05 1/K
neighbour softening T1 to T2: 1.2 percent
rough bath lifetime: 10 ps
bath refresh rate: 100 1/ns
bath width / Omega1 if the mode were harmonic: 1.8 percent
PASS
```
